# Temperature Dependence of Field Emission at a Reverse-Biased Metal–Semiconductor Contact: verification in Python

```python
# Result under test: if ln D = -b + c*E (D transmission, E normal energy
# measured from the emitter Fermi level), the large-bias field-emission
# current obeys J(T)/J(0) = pi*c*kT / sin(pi*c*kT), only for 0 < c*kT < 1.
# Symbols: s = c*kT; phi barrier height; drop = depth of the bulk band edge
# below the metal Fermi level; E00 = tunnelling energy of a depletion barrier.
# Energies in eV, lengths in nm, masses in electron masses.
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid, cumulative_trapezoid, quad
from scipy.optimize import brentq
from scipy.special import expit


def factor(s):
    return np.pi * s / np.sin(np.pi * s)


# ---- Test: current from its k-space definition (Hartree units, mass 1) ----
fermi, slope_h = 0.3, 100.0
for s in (0.3, 0.5, 0.6):
    kT_h = s / slope_h
    kx = np.linspace(0, np.sqrt(2 * (fermi + 0.5)), 1501)
    kt = np.linspace(0, np.sqrt(2 * (fermi + 0.5)), 1501)
    energy = kx[:, None]**2 / 2 + kt[None, :]**2 / 2 - fermi
    occupied = trapezoid(2 * np.pi * kt * expit(-energy / kT_h), kt, axis=1)
    D_h = np.exp(slope_h * (kx**2 / 2 - fermi))
    J_k = 2 / (2 * np.pi)**3 * trapezoid(kx * D_h * occupied, kx)
    J_formula = factor(s) / (2 * np.pi**2 * slope_h**2)
    assert abs(J_k / J_formula - 1) < 2e-3

# ---- Tests in units of kT: supply obtained by summing Fermi functions ----
x = np.linspace(-450, 450, 90001)
dx = x[1] - x[0]
occ = expit(-x)
supply = cumulative_trapezoid(occ[::-1], dx=dx, initial=0)[::-1]
cold_supply = np.maximum(-x, 0)
worst = 0.0
for s in (0.1, 0.3, 0.5, 0.7, 0.9):
    hot = trapezoid(np.exp(s * x) * supply, x)
    cold = trapezoid(np.exp(s * x) * cold_supply, x)
    worst = max(worst, abs(hot / cold / factor(s) - 1))
    if s == 0.1:
        assert abs((hot / cold - 1) / ((np.pi * s)**2 / 6) - 1) < 0.02
assert worst < 1e-4

# Finite bias of 3 kT: return flow scales J, but leaves the ratio unchanged
s, shift = 0.5, 300
returned = np.append(supply[shift:], np.zeros(shift))
cold_net = cold_supply - np.maximum(-x - 3, 0)
hot_net = trapezoid(np.exp(s * x) * (supply - returned), x)
hot_all = trapezoid(np.exp(s * x) * supply, x)
assert abs(hot_net / hot_all / (1 - np.exp(-3 * s)) - 1) < 1e-4
assert abs(hot_net / trapezoid(np.exp(s * x) * cold_net, x)
           / factor(s) - 1) < 1e-4

# Peak of the total-energy distribution
s = 0.7
assert abs(x[np.argmax(np.exp(s * x) * occ)] - np.log(s / (1 - s))) < 0.011


# Divergence: growth of the integral with its upper cutoff
def piece(s, low, high):
    part = (x >= low - dx / 2) & (x <= high + dx / 2)
    return trapezoid(np.exp(s * x[part]) * supply[part], x[part])


growth_at_one = piece(1.0, 40, 80)
assert abs(growth_at_one / 40 - 1) < 1e-3
assert abs(piece(1.1, 40, 80) / piece(1.1, 0, 40) / np.exp(4) - 1) < 0.02
assert piece(0.5, 40, 80) < 1e-7

# ---- Example: silicide on n+ silicon (100), rough typical values ----
HB2 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18          # hbar^2/m_e, eV nm^2
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9     # e^2/(4 pi eps0), eV nm
KB = sc.k / sc.e                                   # eV/K
phi, drop, donors, eps_r = 0.65, 0.30, 0.02, 11.7  # donors per nm^3
m_light, m_heavy, gap, metal_depth = 0.19, 0.916, 1.12, 10.0
mobility, path_nm = 100.0, 100.0                   # cm^2/(V s), nm
H = phi + drop
width = np.sqrt(2 * H * eps_r / (4 * np.pi * COUL * donors))
field = 2 * H / width


def tunnel_energy(mass):
    return 0.5 * np.sqrt(HB2 / mass * 4 * np.pi * COUL * donors / eps_r)


def action(E, u=drop, mass=m_light):
    top = phi + u
    e = np.clip(E + u, 1e-12, top)
    return (np.sqrt(top * (top - e))
            - e * np.arccosh(np.sqrt(top / e))) / tunnel_energy(mass)


def action_numeric(E, image):
    n = 2500
    pos = (np.arange(n) + 0.5) * width / n
    U = H * (1 - pos / width)**2 - image * COUL / (4 * eps_r * pos)
    gap_to_top = np.maximum(U[None, :] - (np.atleast_1d(E) + drop)[:, None], 0)
    root = np.sqrt(2 * m_light * gap_to_top / HB2)
    return 2 * root.sum(axis=1) * width / n, U.max()


E00 = tunnel_energy(m_light)
c = np.arccosh(np.sqrt(H / drop)) / E00
curvature = -np.sqrt(H / phi) / (2 * drop * E00)
probe = np.array([-0.2, -0.1, 0.0, 0.1, 0.2])
plain, _ = action_numeric(probe, 0.0)
assert np.allclose(plain, action(probe), rtol=2e-3)
h = 0.02
pair, _ = action_numeric(np.array([-h, h]), 0.0)
assert abs((pair[0] - pair[1]) / (2 * h) / c - 1) < 0.01
h = 0.002
second = -(action(h) - 2 * action(0.0) + action(-h)) / h**2
assert abs(second / curvature - 1) < 0.01

E = np.linspace(-drop, 1.2, 1501)


def supply_at(kT, offset=0.0):
    if kT == 0:
        return np.maximum(-(E + offset), 0)
    return kT * np.logaddexp(0, -(E + offset) / kT)


def integral(D, kT, offset=0.0):
    return trapezoid(D * supply_at(kT, offset), E)


def wave_transmission(E):
    # Outgoing wave in the semiconductor, carried back slice by slice
    n = 1200
    d = width / n
    k_out = np.sqrt(2 * m_light * np.maximum(E + drop, 0) / HB2)
    psi = np.ones(len(E), complex)
    der = 1j * k_out
    for j in range(n - 1, -1, -1):
        U = H * (1 - (j + 0.5) / n)**2
        q = np.sqrt(2 * m_light * (U - E - drop) / HB2 + 1e-12 + 0j)
        ch, sh = np.cosh(q * d), np.sinh(q * d)
        psi, der = psi * ch - der * sh / q, der * ch - psi * q * sh
    k_metal = np.sqrt(2 * (E + metal_depth) / HB2)
    incident = (psi + der / m_light / (1j * k_metal)) / 2
    return k_out / m_light / (k_metal * np.abs(incident)**2)


D_wkb = np.exp(-action(E))
D_wave = wave_transmission(E)
assert D_wave.min() >= 0 and D_wave.max() <= 1 + 1e-6
i0 = int(np.argmin(abs(E)))
c_wave = np.log(D_wave[i0 + 10] / D_wave[i0 - 10]) / (E[i0 + 10] - E[i0 - 10])
assert abs(c_wave / c - 1) < 0.15      # WKB slope, prefactor left out

kT = KB * 300
s300 = c * kT
D_fermi = np.exp(-action(0.0))
J0_wkb, J300_wkb = integral(D_wkb, 0), integral(D_wkb, kT)
J0_wave, J300_wave = integral(D_wave, 0), integral(D_wave, kT)
assert abs(J300_wkb / J0_wkb / factor(s300) - 1) < 0.2   # ln D is curved
assert abs(J300_wave / J0_wave / factor(s300) - 1) < 0.2
# Low-temperature rise is fixed by D at the Fermi level for any smooth D
kT_low = KB * 60
rise = integral(D_wkb, kT_low) - J0_wkb
assert abs(rise / ((np.pi * kT_low)**2 / 6 * D_fermi) - 1) < 0.03
# Near s = 1 the curved barrier stays finite while the formula runs away
kT_edge = 0.99 / c
edge_wkb = integral(D_wkb, kT_edge) / J0_wkb
assert factor(0.99) > 2 * edge_wkb

mass_sum = 4 * np.sqrt(m_light * m_heavy)
pref = sc.e**3 * sc.m_e * mass_sum / (2 * np.pi**2 * sc.hbar**3) / 1e4
J0 = pref * D_fermi / c**2
J300 = J0 * factor(s300)

# ---- Sizes of neglected effects ----
act_img, top_img = action_numeric(E, 1.0)
D_img = np.exp(-act_img)
c_img = -(act_img[i0 + 10] - act_img[i0 - 10]) / (E[i0 + 10] - E[i0 - 10])
J0_img, J300_img = integral(D_img, 0), integral(D_img, kT)
D_heavy = np.exp(-action(E, mass=m_heavy))
heavy_share = 2 * m_light / mass_sum * integral(D_heavy, kT) / J300_wkb
s_heavy = s300 * np.sqrt(m_heavy / m_light)
over = E >= phi
over_share = trapezoid((D_wkb * supply_at(kT))[over], E[over]) / J300_wkb
m_dos = (m_heavy * m_light**2)**(1 / 3)
N_c = 12 * (m_dos * kT / (2 * np.pi * HB2))**1.5


def filling(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda r: 2 * r * r * expit(eta - r * r), 0, 8)[0]


xi300 = kT * brentq(lambda eta: N_c * filling(eta) - donors, -5, 10)
xi0 = HB2 * (3 * np.pi**2 * donors / 6)**(2 / 3) / (2 * m_dos)
bias = drop - xi300
J0_fixed_bias = integral(np.exp(-action(E, u=bias + xi0)), 0)
back_share = integral(D_wkb, kT, bias) / J300_wkb
ohmic = J300 * path_nm * 1e-7 / (sc.e * donors * 1e21 * mobility)

print(f"Largest relative error of formula, s=0.1..0.9: {worst:.1e}")
print(f"Growth at s=1, cutoff 40 to 80 kT: {growth_at_one:.3f} (kT^2)")
print(f"Barrier height: {phi:.2f} eV")
print(f"Band edge below metal Fermi level: {drop:.2f} eV")
print(f"Donor density: {donors*1e21:.1e} cm^-3")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Light, heavy normal mass: {m_light:.3f}, {m_heavy:.3f} m_e")
print(f"Total band bending H: {H:.2f} eV")
print(f"Barrier width at base: {width:.2f} nm")
print(f"Peak field: {field*10:.2f} MV/cm")
print(f"E00: {E00*1000:.1f} meV")
print(f"Exponent b at Fermi level: {action(0.0):.3f}")
print(f"Transmission at Fermi level, WKB: {D_fermi:.3e}")
print(f"Transmission at Fermi level, wave: {D_wave[i0]:.3e}")
print(f"Slope c, WKB: {c:.2f} per eV")
print(f"Slope c, wave: {c_wave:.2f} per eV")
print(f"Curvature of ln D: {curvature:.1f} per eV^2")
print(f"kT at 300 K: {kT*1000:.2f} meV")
print(f"c kT at 300 K: {s300:.4f}")
print(f"Temperature where c kT = 1: {1/(c*KB):.0f} K")
print(f"Peak of energy distribution, straight line, 300 K: "
      f"{kT*np.log(s300/(1-s300))*1000:.1f} meV")
print(f"Upper tail length, straight line, 300 K: {kT/(1-s300)*1000:.1f} meV")
print(f"Current prefactor: {pref:.3e} A/(cm^2 eV^2)")
print(f"J(0), straight-line formula: {J0:.3e} A/cm^2")
print(f"J(300 K), straight-line formula: {J300:.3e} A/cm^2")
print(f"J(300 K), full WKB: {pref*J300_wkb:.3e} A/cm^2")
print(f"J(300 K), wave: {pref*J300_wave:.3e} A/cm^2")
print(f"J(0) full WKB / straight line: {J0_wkb*c**2/D_fermi:.3f}")
print("J(T)/J(0): T in K, c kT, formula, full WKB, wave")
for T in (100, 200, 300, 400, 500):
    t = KB * T
    print(f"  {T}  {c*t:.3f}  {factor(c*t):.3f}  "
          f"{integral(D_wkb, t)/J0_wkb:.3f}  "
          f"{integral(D_wave, t)/J0_wave:.3f}")
print(f"At c kT = 0.99: formula {factor(0.99):.1f}, full WKB {edge_wkb:.2f}")
print(f"Image force: barrier top lowered by {H-top_img:.3f} eV")
print(f"Image force: J(0) multiplied by {J0_img/J0_wkb:.2f}")
print(f"Image force: slope c {c_img:.2f} per eV")
print(f"Image force: J(300)/J(0) full WKB {J300_img/J0_img:.3f}, "
      f"formula {factor(c_img*kT):.3f}")
print(f"Heavy valleys: c kT at 300 K {s_heavy:.3f}")
print(f"Heavy / light valley current, 300 K: {heavy_share:.2e}")
print(f"Light valleys, no image force: share above top, 300 K: {over_share:.2e}")
print(f"Silicon Fermi level above band edge, 0 K: {xi0*1000:.1f} meV")
print(f"Silicon Fermi level above band edge, 300 K: {xi300*1000:.1f} meV")
print(f"Applied reverse bias at 300 K: {bias:.3f} V")
print(f"Return flow / forward flow, 300 K: {back_share:.2e}")
print(f"J(300)/J(0), fixed bias, full depletion, WKB: {J300_wkb/J0_fixed_bias:.3f}")
print(f"Gap minus band bending: {gap-H:.2f} eV")
print(f"Mean donor spacing: {donors**(-1/3):.2f} nm")
print(f"Voltage lost in {path_nm:.0f} nm of silicon "
      f"(mobility {mobility:.0f} cm^2/Vs): {ohmic*1000:.2f} mV")
print("PASS")
```

Output:

```
Largest relative error of formula, s=0.1..0.9: 1.4e-05
Growth at s=1, cutoff 40 to 80 kT: 40.000 (kT^2)
Barrier height: 0.65 eV
Band edge below metal Fermi level: 0.30 eV
Donor density: 2.0e+19 cm^-3
Relative permittivity: 11.7
Light, heavy normal mass: 0.190, 0.916 m_e
Total band bending H: 0.95 eV
Barrier width at base: 7.84 nm
Peak field: 2.42 MV/cm
E00: 55.7 meV
Exponent b at Fermi level: 7.759
Transmission at Fermi level, WKB: 4.270e-04
Transmission at Fermi level, wave: 7.473e-04
Slope c, WKB: 21.17 per eV
Slope c, wave: 20.45 per eV
Curvature of ln D: -36.2 per eV^2
kT at 300 K: 25.85 meV
c kT at 300 K: 0.5474
Temperature where c kT = 1: 548 K
Peak of energy distribution, straight line, 300 K: 4.9 meV
Upper tail length, straight line, 300 K: 57.1 meV
Current prefactor: 2.701e+10 A/(cm^2 eV^2)
J(0), straight-line formula: 2.572e+04 A/cm^2
J(300 K), straight-line formula: 4.473e+04 A/cm^2
J(300 K), full WKB: 3.810e+04 A/cm^2
J(300 K), wave: 6.703e+04 A/cm^2
J(0) full WKB / straight line: 0.799
J(T)/J(0): T in K, c kT, formula, full WKB, wave
  100  0.182  1.057  1.071  1.069
  200  0.365  1.258  1.316  1.302
  300  0.547  1.739  1.854  1.802
  400  0.730  3.055  2.962  2.791
  500  0.912  10.532  5.225  4.686
At c kT = 0.99: formula 99.0, full WKB 6.79
Image force: barrier top lowered by 0.171 eV
Image force: J(0) multiplied by 2.03
Image force: slope c 21.36 per eV
Image force: J(300)/J(0) full WKB 1.867, formula 1.758
Heavy valleys: c kT at 300 K 1.202
Heavy / light valley current, 300 K: 6.79e-05
Light valleys, no image force: share above top, 300 K: 5.70e-09
Silicon Fermi level above band edge, 0 K: 25.4 meV
Silicon Fermi level above band edge, 300 K: -1.5 meV
Applied reverse bias at 300 K: 0.302 V
Return flow / forward flow, 300 K: 1.67e-04
J(300)/J(0), fixed bias, full depletion, WKB: 1.475
Gap minus band bending: 0.17 eV
Mean donor spacing: 3.68 nm
Voltage lost in 100 nm of silicon (mobility 100 cm^2/Vs): 1.40 mV
PASS
```
